# Kelvin and Mott thermopower of a free-electron metal: verification in Python

```python
"""Result under test: for a degenerate 3D free-electron metal with constant
relaxation time, the Kelvin thermopower S_K = (1/e)(dmu/dT)_n is one third of
the Mott value S_M = -pi^2 kB^2 T/(2 e E_F).
Symbols: mu chemical potential, n density, E_F Fermi energy, t = kB T/E_F,
r exponent in tau ~ E^r, s entropy and c_v heat capacity per electron.
Reduced units: energies in E_F, thermopowers in kB/e, entropies in kB.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import entr, expit

PI = np.pi


def integrate(func, mu, t, nodes=20):
    """Integral over E from 0 of func(E), by Gauss panels in x = sqrt(E)."""
    low, top = max(mu - 40*t, 0.0), max(mu, 0.0) + 40*t
    edges = np.sqrt(np.concatenate(([0.0], np.linspace(low, top, 61))))
    z, w = np.polynomial.legendre.leggauss(nodes)
    half = 0.5*np.diff(edges)[:, None]
    mid = 0.5*(edges[1:] + edges[:-1])[:, None]
    x = mid + half*z
    return float(np.sum(half*w*2*x*func(x**2)))


def occupation(E, mu, t):
    return expit(-(E - mu)/t)


def minus_slope(E, mu, t):
    return expit(-(E - mu)/t)*expit((E - mu)/t)/t


def chemical_potential(t, density=1.0):
    """Solve for mu at given density (in units of the reference density)."""
    def excess(mu):
        filled = integrate(lambda E: np.sqrt(E)*occupation(E, mu, t), mu, t)
        return 1.5*filled - density
    return brentq(excess, -10*t - 1, 1.2, xtol=1e-15, rtol=1e-15)


def kelvin(t):
    h = 1e-3*t
    return (chemical_potential(t + h) - chemical_potential(t - h))/(2*h)


def boltzmann(t, r=0.0, nodes=20):
    mu = chemical_potential(t)
    p = 1.5 + r
    top = integrate(lambda E: E**p*(E - mu)*minus_slope(E, mu, t), mu, t, nodes)
    bottom = integrate(lambda E: E**p*minus_slope(E, mu, t), mu, t, nodes)
    return -top/bottom/t


def entropy_density(t, density=1.0):
    """Entropy from the occupation formula, per reference electron."""
    mu = chemical_potential(t, density)
    return 1.5*integrate(lambda E: np.sqrt(E)*(
        entr(expit(-(E - mu)/t)) + entr(expit((E - mu)/t))), mu, t)


def energy(t):
    mu = chemical_potential(t)
    return 1.5*integrate(lambda E: E**1.5*occupation(E, mu, t), mu, t)


def heat_capacity(t):
    h = 1e-3*t
    return (energy(t + h) - energy(t - h))/(2*h)


def close(a, b, rel):
    return abs(a - b) <= rel*abs(b)


# Density of states and conductivity exponents from explicit k-point sums.
axis = np.arange(-60, 61)
kx2 = (axis**2)[:, None, None]
k2 = kx2 + (axis**2)[None, :, None] + (axis**2)[None, None, :]
sums = []
for radius in (30, 60):
    inside = k2 <= radius**2
    sums.append((inside.sum(), (inside*kx2).sum()))
dos_exponent = np.log2(sums[1][0]/sums[0][0])/2 - 1
sigma_exponent = np.log2(sums[1][1]/sums[0][1])/2 - 1
assert abs(dos_exponent - 0.5) < 0.01
assert abs(sigma_exponent - 1.5) < 0.01

# Exact relations, from degenerate to classical.
for t in (0.01, 0.1, 1.0, 10.0):
    S, SK = boltzmann(t), kelvin(t)
    assert close(S, -entropy_density(t), 1e-8)
    d = 1e-3
    marginal = (entropy_density(t, 1 + d) - entropy_density(t, 1 - d))/(2*d)
    assert close(SK, -marginal, 1e-5)
    assert close(S, SK - 2*heat_capacity(t)/3, 1e-5)
    assert close(boltzmann(t, r=-1.0), SK, 1e-5)

# Low-temperature laws, including the next order.
t = 0.01
ratio_small = boltzmann(t)/kelvin(t)
assert close((3 - ratio_small)/t**2, 6*PI**2/5, 0.01)
t = 0.03
assert close((-boltzmann(t) - PI**2*t/2)/t**3, -PI**4/20, 0.05)
assert close((-kelvin(t) - PI**2*t/6)/t**3, PI**4/20, 0.05)
exponents = (-1.0, -0.5, 0.0, 1.5)
power_ratios = [boltzmann(0.005, r)/kelvin(0.005) for r in exponents]
for r, value in zip(exponents, power_ratios):
    assert close(value, 3 + 2*r, 2e-3)

# Classical limit: the two thermopowers differ by kB/e.
classical_gap = kelvin(20.0) - boltzmann(20.0)
assert abs(classical_gap - 1) < 0.01

# Worked example: free-electron model at roughly the density of gold.
n_cm3, T = 6e22, 300.0
n = n_cm3*1e6
kF = (3*PI**2*n)**(1/3)
EF = (const.hbar*kF)**2/(2*const.m_e)
EF_eV = EF/const.e
tx = const.k*T/EF
unit = const.k/const.e*1e6          # kB/e in microvolt per kelvin
SK_formula = -PI**2*tx/6*unit
SM_formula = -PI**2*tx/2*unit
SK_num, SB_num = kelvin(tx)*unit, boltzmann(tx)*unit
quadrature_shift = abs(boltzmann(tx, nodes=40) - boltzmann(tx))*unit
assert close(SK_num, SK_formula, 1e-3)
assert close(SB_num, SM_formula, 1e-3)
assert quadrature_shift < 1e-6
cv_term = 2*heat_capacity(tx)/3*unit

# Screened charged impurities, Born approximation, fixed screening length.
# Here 1/(kF a0) is about 1.6, outside the range of the Born approximation:
# the direction of the change in thermopower is reliable, its size is not.
kappa2 = const.e**2*(1.5*n/EF)/const.epsilon_0
y = 4*kF**2/kappa2
angular = 0.5*(np.log(1 + y) - y/(1 + y))
r_screened = 1.5 - 0.5*(y/(1 + y))**2/angular


def scattering_rate(k):
    """Relative transport rate; k in units of kF."""
    def integrand(c):
        return (1 - c)/(2*k*k*(1 - c) + 4/y)**2
    return k*quad(integrand, -1, 1, epsabs=1e-13, epsrel=1e-12)[0]


h = 1e-3
r_numeric = -(np.log(scattering_rate(np.exp(h)))
              - np.log(scattering_rate(np.exp(-h))))/(4*h)
assert close(r_numeric, r_screened, 1e-4)
S_screened = SM_formula*(1 + 2*r_screened/3)

# Other neglected effects; expansion and measured value are rough inputs.
beta = 4e-5
expansion_term = -2/3*EF_eV*beta*1e6
S_gold_rough = 2.0
r_needed = 1.5*(S_gold_rough/SM_formula - 1)

print(f"DOS exponent from k-point sum: {dos_exponent:.3f}")
print(f"Conductivity exponent from k-point sum: {sigma_exponent:.3f}")
print("Boltzmann/Kelvin ratio, constant tau:")
for t in (0.01, 0.1, 1.0, 10.0):
    print(f"  kB T/E_F = {t:g}: ratio = {boltzmann(t)/kelvin(t):.4f}")
print("Boltzmann/Kelvin ratio at kB T/E_F = 0.005, tau ~ E^r:")
for r, value in zip(exponents, power_ratios):
    print(f"  r = {r:g}: ratio = {value:.4f}")
print(f"Classical gap at kB T/E_F = 20: {classical_gap:.4f} kB/e")
print(f"Example density: {n_cm3:.1e} cm^-3")
print(f"Example temperature: {T:.0f} K")
print(f"Fermi energy: {EF_eV:.3f} eV")
print(f"kB T: {const.k*T/const.e:.5f} eV")
print(f"kB T/E_F: {tx:.6f}")
print(f"kB/e (also full-drag scale for linear, classical phonons): {unit:.3f} uV/K")
print(f"Kelvin, formula: {SK_formula:.4f} uV/K")
print(f"Kelvin, numerical dmu/dT: {SK_num:.4f} uV/K")
print(f"Mott, formula: {SM_formula:.4f} uV/K")
print(f"Boltzmann, full integral: {SB_num:.4f} uV/K")
print(f"Ratio Boltzmann/Kelvin, numerical: {SB_num/SK_num:.5f}")
print(f"Predicted 3 - ratio: {6*PI**2*tx**2/5:.2e}")
print(f"Kelvin minus Boltzmann, (2/3)c_v/e: {cv_term:.4f} uV/K")
print(f"Shift on doubling quadrature nodes: {quadrature_shift:.1e} uV/K")
print(f"Screened impurities, Born exponent r: {r_screened:.3f}")
print(f"Screened impurities, Mott thermopower (Born, size unreliable): {S_screened:.3f} uV/K")
print(f"Drag fraction equal to Mott size (linear, classical phonons): {100*abs(SM_formula)/unit:.2f} %")
print(f"Volume expansion (rough input): {beta:.0e} 1/K")
print(f"Expansion part of (1/e)dmu/dT: {expansion_term:.0f} uV/K")
print(f"Measured gold (rough input): {S_gold_rough:+.0f} uV/K")
print(f"Exponent r needed for that value: {r_needed:.1f}")
print("verified")
```

Printed output:

```
DOS exponent from k-point sum: 0.500
Conductivity exponent from k-point sum: 1.499
Boltzmann/Kelvin ratio, constant tau:
  kB T/E_F = 0.01: ratio = 2.9988
  kB T/E_F = 0.1: ratio = 2.8697
  kB T/E_F = 1: ratio = 1.4900
  kB T/E_F = 10: ratio = 1.1903
Boltzmann/Kelvin ratio at kB T/E_F = 0.005, tau ~ E^r:
  r = -1: ratio = 1.0000
  r = -0.5: ratio = 1.9999
  r = 0: ratio = 2.9997
  r = 1.5: ratio = 5.9989
Classical gap at kB T/E_F = 20: 0.9993 kB/e
Example density: 6.0e+22 cm^-3
Example temperature: 300 K
Fermi energy: 5.589 eV
kB T: 0.02585 eV
kB T/E_F: 0.004626
kB/e (also full-drag scale for linear, classical phonons): 86.173 uV/K
Kelvin, formula: -0.6557 uV/K
Kelvin, numerical dmu/dT: -0.6558 uV/K
Mott, formula: -1.9671 uV/K
Boltzmann, full integral: -1.9671 uV/K
Ratio Boltzmann/Kelvin, numerical: 2.99975
Predicted 3 - ratio: 2.53e-04
Kelvin minus Boltzmann, (2/3)c_v/e: 1.3113 uV/K
Shift on doubling quadrature nodes: 2.0e-13 uV/K
Screened impurities, Born exponent r: 0.474
Screened impurities, Mott thermopower (Born, size unreliable): -2.588 uV/K
Drag fraction equal to Mott size (linear, classical phonons): 2.28 %
Volume expansion (rough input): 4e-05 1/K
Expansion part of (1/e)dmu/dT: -149 uV/K
Measured gold (rough input): +2 uV/K
Exponent r needed for that value: -3.0
verified
```
